# When primary extinction reaches one percent in silicon 111: test program

```python
"""
Result under test: a perfect crystal plate of thickness t in symmetric Bragg
geometry has the integrated reflection  (single-scattering value) * tanh(A)/A,
A = C*kappa*t, kappa = 2*r_e*d*|F|/V.  For silicon 111 and unpolarized copper
K-alpha1 radiation the loss by primary extinction is 1 % near t = 0.27 um.
Symbols: r_e classical electron radius, d plane spacing, V cubic cell volume,
F structure factor, C polarization factor (1 or cos 2theta),
x = (k_z - pi/d)*t deviation from the Bragg condition inside the crystal.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from pyscf import gto, scf, dft

NM = 1e-9
r_e = sc.physical_constants['classical electron radius'][0] / NM
a_si = sc.physical_constants['lattice parameter of silicon'][0] / NM
# The copper x unit is defined by K-alpha1 = 1537.400 x units.
lam = 1537.400 * sc.physical_constants['Copper x unit'][0] / NM
bohr = sc.physical_constants['Bohr radius'][0] / NM
d = a_si / np.sqrt(3)
V = a_si**3
k = 2 * np.pi / lam
sin_b = lam / (2 * d)
theta = np.arcsin(sin_b)
C_pi = np.cos(2 * theta)

# Rough typical inputs: dispersion corrections and thermal factor of silicon
f_prime, f_second, B_thermal = 0.25, 0.33, 0.0046   # electrons, electrons, nm^2

# ---- free-atom form factor from a computed electron density ----
mol = gto.M(atom='Si 0 0 0', basis='cc-pvtz', spin=2, verbose=0)
grid = dft.gen_grid.Grids(mol)
grid.level = 5
grid.build()
radius = np.linalg.norm(grid.coords, axis=1)
ao = dft.numint.eval_ao(mol, grid.coords)


def atom_density(mf):
    mf.max_cycle = 200
    mf.level_shift = 0.2
    mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    dm = dm[0] + dm[1]
    return dm, dft.numint.eval_rho(mol, ao, dm)


def form_factor(rho, q):
    """Spherically averaged form factor; q in inverse bohr."""
    return np.sum(grid.weights * rho * np.sinc(q * radius / np.pi))


dm_hf, rho_hf = atom_density(scf.UHF(mol))
mf_pbe = dft.UKS(mol)
mf_pbe.xc = 'pbe'
dm_pbe, rho_pbe = atom_density(mf_pbe)
q111 = 2 * np.pi / d * bohr
f0_hf = form_factor(rho_hf, q111)
f0_pbe = form_factor(rho_pbe, q111)
electrons = form_factor(rho_hf, 0.0)
assert abs(electrons - 14) < 1e-3
r2_analytic = np.einsum('ij,ji->', mol.intor('int1e_r2'), dm_hf)
q_small = 0.05
r2_from_f = 6 * (electrons - form_factor(rho_hf, q_small)) / q_small**2
assert abs(r2_from_f / r2_analytic - 1) < 0.01

thermal = np.exp(-B_thermal / (4 * d**2))


def structure_factor(f0):
    return 4 * np.sqrt(2) * (f0 + f_prime + 1j * f_second) * thermal


F = structure_factor(f0_hf)
F_abs = abs(F)
F_forward = 8 * (14 + f_prime + 1j * f_second)


# ---- derived formulas ----
def kappa_of(F_mod):
    return 2 * r_e * d * F_mod / V


def extinction_loss(t, kappa, pols):
    w = np.array([c**2 for c in pols])
    y = np.array([np.tanh(c * kappa * t) / (c * kappa * t) for c in pols])
    return 1 - np.sum(w * y) / np.sum(w)


def thickness_for(loss, kappa, pols):
    return brentq(lambda t: extinction_loss(t, kappa, pols) - loss, 1.0, 5000.0)


kappa = kappa_of(F_abs)
both = (1.0, C_pi)
t_sigma = thickness_for(0.01, kappa, (1.0,))
t_pi = thickness_for(0.01, kappa, (C_pi,))
t_unpol = thickness_for(0.01, kappa, both)
t_simple = np.sqrt(0.03 * (1 + C_pi**2) / (1 + C_pi**4)) / kappa
assert abs(t_simple / t_unpol - 1) < 0.015      # next series term shifts t by less than 1 %
assert abs(t_unpol - 270) < 15                  # "near 0.27 micrometre"

# ---- test: integral of the reflection curve by quadrature ----
for A in (0.174, 1.0, 3.0):
    step, X = 0.02, 2000.0
    x = np.arange(-X, X + step / 2, step)
    s = np.sqrt(A**2 - x**2 + 0j)
    S = np.sinc(1j * s / np.pi).real            # sinh(s)/s
    c = np.cosh(s).real
    R = A**2 * S**2 / (c**2 + x**2 * S**2)
    area = R.sum() * step + A**2 / X            # averaged tails beyond +-X
    assert abs(area / (np.pi * A * np.tanh(A)) - 1) < 2e-4


# ---- independent road: Maxwell's equations in a periodic plate ----
def maxwell_area(periods, chi_mean, chi_wave, tm, vacuum=False):
    """Integral of |r|^2 over x from thin slices; no two-wave approximation.
    The surroundings have the mean susceptibility unless vacuum is True."""
    step, X, slices = 0.2, 100.0, 24
    x = np.arange(-X, X + step / 2, step)
    kz_in = np.pi / d + x / (periods * d)
    sin2 = (kz_in / k)**2 - np.real(chi_mean)

    def wave(chi):
        kz = np.sqrt(sin2 + chi + 0j)
        return kz, (kz / (1 + chi) if tm else kz)

    period = np.broadcast_to(np.eye(2, dtype=complex), (x.size, 2, 2))
    for j in range(slices):
        # the sinc keeps the first Fourier component of the staircase exact
        ripple = np.cos(2 * np.pi * (j + 0.5) / slices) / np.sinc(1 / slices)
        kz, p = wave(chi_mean + 2 * chi_wave * ripple)
        phase = k * kz * d / slices
        m = np.empty((x.size, 2, 2), complex)
        m[:, 0, 0] = m[:, 1, 1] = np.cos(phase)
        m[:, 0, 1] = -1j * np.sin(phase) / p
        m[:, 1, 0] = -1j * np.sin(phase) * p
        period = period @ m
    M = np.linalg.matrix_power(period, periods)
    p_out = wave(0.0 if vacuum else chi_mean)[1]
    top = M[:, 0, 0] + M[:, 0, 1] * p_out
    bottom = M[:, 1, 0] + M[:, 1, 1] * p_out
    r = (p_out * top - bottom) / (p_out * top + bottom)
    return np.sum(np.abs(r)**2) * step


chi_unit = -r_e * lam**2 / (np.pi * V)
chi0_abs = chi_unit * np.conj(F_forward)        # positive imaginary part: loss
chih_abs = chi_unit * np.conj(F)
chi0_free = chi0_abs.real
chih_free = chi_unit * F_abs
weak = 0.03                                     # single-scattering limit

planes = int(round(t_unpol / d))
planes_thick = int(round(1.0 / (kappa * d)))
results = {}
for n in (planes, planes_thick):
    for tm, C in ((False, 1.0), (True, C_pi)):
        A = C * kappa * n * d
        full = maxwell_area(n, chi0_free, chih_free, tm)
        single = maxwell_area(n, chi0_free, weak * chih_free, tm) / weak**2
        results[n, tm] = (full, single)
        # the cut of the tails at |x| = 100 costs about 0.3 to 0.4 %
        assert abs(full / (np.pi * A * np.tanh(A)) - 1) < 0.01
        assert abs((1 - full / single) / (1 - np.tanh(A) / A) - 1) < 0.015


def mixed_loss(pairs):
    return 1 - sum(p[0] for p in pairs) / sum(p[1] for p in pairs)


loss_maxwell = mixed_loss([results[planes, False], results[planes, True]])
loss_formula = extinction_loss(planes * d, kappa, both)
assert abs(loss_maxwell / loss_formula - 1) < 0.015

# ---- absorption ----
mu = 2 * r_e * lam * F_forward.imag / V
t_n = planes * d
u = 2 * mu * t_n / sin_b
absorption_loss = 1 - (1 - np.exp(-u)) / u
pairs_abs = []
for tm in (False, True):
    full = maxwell_area(planes, chi0_abs, chih_abs, tm)
    single = maxwell_area(planes, chi0_abs, weak * chih_abs, tm) / weak**2
    pairs_abs.append((full, single))
    seen = 1 - single / results[planes, tm][1]
    assert abs(seen - absorption_loss) < 5e-4
loss_with_abs = mixed_loss(pairs_abs)
change_seen = loss_with_abs / loss_maxwell - 1
assert abs(change_seen + u / 4) < 0.003         # terms of order u^2, (f''/f)^2
total_loss = 1 - (sum(p[0] for p in pairs_abs)
                  / sum(results[planes, tm][1] for tm in (False, True)))
assert absorption_loss > loss_with_abs

# ---- neglected effects ----
in_vacuum = sum(maxwell_area(planes, chi0_free, chih_free, tm, True)
                for tm in (False, True))
matched = sum(results[planes, tm][0] for tm in (False, True))
surface_change = in_vacuum / matched - 1
assert abs(surface_change) < 2e-3
lam2 = 0.1544                                   # rough K-alpha2 wavelength
C2 = np.cos(2 * np.arcsin(lam2 / (2 * d)))
t_ka2 = thickness_for(0.01, kappa, (1.0, C2))
t_pbe = thickness_for(0.01, kappa_of(abs(structure_factor(f0_pbe))), both)
t_bond = thickness_for(0.01, kappa_of(1.02 * F_abs), both)
half = brentq(lambda v: np.sinc(v / np.pi)**2 - 0.5, 1.0, 2.0)
arcsec = np.degrees(1) * 3600
width_thin = 2 * half / (k * np.cos(theta) * t_unpol) * arcsec
width_thick = 2 * kappa / (k * np.cos(theta)) * arcsec

print(f"lattice parameter                      {a_si:.6f} nm")
print(f"plane spacing d(111)                   {d:.5f} nm")
print(f"cell volume                            {V:.5f} nm^3")
print(f"wavelength K-alpha1                    {lam:.6f} nm")
print(f"classical electron radius              {r_e:.5e} nm")
print(f"Bragg angle                            {np.degrees(theta):.3f} deg")
print(f"cos(2 theta)                           {C_pi:.4f}")
print(f"f' (rough input)                       {f_prime:.2f} electrons")
print(f"f'' (rough input)                      {f_second:.2f} electrons")
print(f"thermal B (rough input)                {B_thermal:.4f} nm^2")
print(f"thermal amplitude factor               {thermal:.4f}")
print(f"f0(111), free atom, UHF/cc-pVTZ        {f0_hf:.3f} electrons")
print(f"f0(111), free atom, PBE/cc-pVTZ        {f0_pbe:.3f} electrons")
print(f"|F(111)|                               {F_abs:.2f} electrons")
print(f"kappa                                  {kappa:.4e} 1/nm")
print(f"extinction length 1/kappa              {1/kappa:.0f} nm")
print(f"A for 1 % loss, sigma                  {kappa*t_sigma:.4f}")
print(f"1 % thickness, sigma                   {t_sigma:.1f} nm")
print(f"1 % thickness, pi                      {t_pi:.1f} nm")
print(f"1 % thickness, unpolarized             {t_unpol:.1f} nm")
print(f"same, in micrometres                   {t_unpol/1000:.3f} um")
print(f"small-loss formula, unpolarized        {t_simple:.1f} nm")
print(f"number of (111) periods                {planes:d}")
print(f"peak reflectivity, sigma               {np.tanh(kappa*t_unpol)**2:.4f}")
print(f"extinction loss, formula               {100*loss_formula:.3f} %")
print(f"extinction loss, Maxwell               {100*loss_maxwell:.3f} %")
y_thick = results[planes_thick, False]
A_thick = kappa * planes_thick * d
print(f"thick test plate                       {planes_thick*d:.0f} nm")
print(f"its tanh(A)/A, sigma                   {np.tanh(A_thick)/A_thick:.4f}")
print(f"its Maxwell ratio, sigma               {y_thick[0]/y_thick[1]:.4f}")
print(f"absorption coefficient                 {mu*1e7:.0f} 1/cm")
print(f"u = 2 mu t/sin(theta)                  {u:.4f}")
print(f"absorption loss                        {100*absorption_loss:.2f} %")
print(f"extinction loss with absorption        {100*loss_with_abs:.3f} %")
print(f"relative change of that loss, Maxwell  {100*change_seen:.2f} %")
print(f"relative change, -u/4                  {-100*u/4:.2f} %")
print(f"total loss, both causes                {100*total_loss:.2f} %")
print(f"curve width (FWHM), 1 % plate          {width_thin:.1f} arcsec")
print(f"total-reflection width, thick, sigma   {width_thick:.1f} arcsec")
print(f"surface reflection, intensity change   {100*surface_change:.3f} %")
print(f"K-alpha2 wavelength (rough input)      {lam2:.4f} nm")
print(f"1 % thickness, K-alpha2                {t_ka2:.1f} nm")
print(f"1 % thickness, PBE form factor         {t_pbe:.1f} nm")
print(f"1 % thickness, |F| raised by 2 %       {t_bond:.1f} nm")
print(f"lateral beam travel 2t/tan(theta)      {2*t_unpol/np.tan(theta):.0f} nm")
print("tests ok")
```

Printed output:

```
lattice parameter                      0.543102 nm
plane spacing d(111)                   0.31356 nm
cell volume                            0.16019 nm^3
wavelength K-alpha1                    0.154059 nm
classical electron radius              2.81794e-06 nm
Bragg angle                            14.221 deg
cos(2 theta)                           0.8793
f' (rough input)                       0.25 electrons
f'' (rough input)                      0.33 electrons
thermal B (rough input)                0.0046 nm^2
thermal amplitude factor               0.9884
f0(111), free atom, UHF/cc-pVTZ        10.548 electrons
f0(111), free atom, PBE/cc-pVTZ        10.575 electrons
|F(111)|                               60.40 electrons
kappa                                  6.6630e-04 1/nm
extinction length 1/kappa              1501 nm
A for 1 % loss, sigma                  0.1743
1 % thickness, sigma                   261.5 nm
1 % thickness, pi                      297.4 nm
1 % thickness, unpolarized             275.5 nm
same, in micrometres                   0.276 um
small-loss formula, unpolarized        273.8 nm
number of (111) periods                879
peak reflectivity, sigma               0.0330
extinction loss, formula               1.001 %
extinction loss, Maxwell               1.003 %
thick test plate                       1501 nm
its tanh(A)/A, sigma                   0.7616
its Maxwell ratio, sigma               0.7611
absorption coefficient                 143 1/cm
u = 2 mu t/sin(theta)                  0.0321
absorption loss                        1.59 %
extinction loss with absorption        0.993 %
relative change of that loss, Maxwell  -0.99 %
relative change, -u/4                  -0.80 %
total loss, both causes                2.57 %
curve width (FWHM), 1 % plate          52.7 arcsec
total-reflection width, thick, sigma   7.0 arcsec
surface reflection, intensity change   -0.003 %
K-alpha2 wavelength (rough input)      0.1544 nm
1 % thickness, K-alpha2                275.6 nm
1 % thickness, PBE form factor         274.8 nm
1 % thickness, |F| raised by 2 %       270.1 nm
lateral beam travel 2t/tan(theta)      2174 nm
tests ok
```
